# Dipole repulsion and the three-halves law for finite-coverage adsorption energies: verification in Python

```python
"""
Result under test: rigid parallel dipoles in an ordered layer that keeps its
shape on dilution repel with mean energy per dipole
    u = (g/2) C mu^2 n^(3/2)      (atomic or Gaussian-type units)
mu: normal dipole moment; n: dipoles per area; C: sum of 1/s^3 over the other
sites of the lattice at unit density; g = 1 for a free layer of upright dipoles,
g = 2 for the normal components on a perfect
metal when the spacing is much larger than the height h above the image plane.
Coverage theta = n/n0, so u is proportional to theta^(3/2).
Numbers use eV and angstrom; COULOMB is e^2/(4 pi eps0) in eV angstrom.
The fuller model adds finite height, polarizability and dispersion.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import minimize_scalar

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10
KB = const.k / const.e
DEBYE_PER_EA = const.e * 1e-10 * const.c / 1e-21
KJMOL_PER_EV = const.e * const.N_A / 1000


def lattice_points(a1, a2, cutoff):
    """Nonzero lattice points inside a disc."""
    half = int(1.5 * cutoff)
    i, j = np.meshgrid(np.arange(-half, half + 1), np.arange(-half, half + 1))
    x = i * a1[0] + j * a2[0]
    y = i * a1[1] + j * a2[1]
    r = np.hypot(x, y)
    keep = (r > 1e-9) & (r < cutoff)
    return x[keep], y[keep], r[keep]


# Lattice constants C: direct sum plus continuum tail, at unit density
CUT = 400.0
xs, ys, rs = lattice_points((1, 0), (0, 1), CUT)
tail = 2 * np.pi / CUT
C_square = np.sum(rs**-3) + tail
a_hex = np.sqrt(2 / np.sqrt(3))
r_hex = lattice_points((a_hex, 0), (a_hex / 2, a_hex * np.sqrt(3) / 2), CUT)[2]
C_hex = np.sum(r_hex**-3) + tail
r_rect = lattice_points((np.sqrt(0.5), 0), (0, np.sqrt(2)), CUT)[2]
C_rect = np.sum(r_rect**-3) + tail

# Independent road: number-theoretic closed forms of the two sums
s = mp.mpf(3) / 2
L4 = (mp.zeta(s, mp.mpf(1) / 4) - mp.zeta(s, mp.mpf(3) / 4)) / 4**s
L3 = (mp.zeta(s, mp.mpf(1) / 3) - mp.zeta(s, mp.mpf(2) / 3)) / 3**s
assert abs(C_square - float(4 * mp.zeta(s) * L4)) < 1e-4
assert abs(C_hex - float(6 * mp.zeta(s) * L3) / a_hex**3) < 1e-4


# Pair energy on a metal, from charges and the work (1/2) sum q phi
def dipole_charges(x, h, length, tilt):
    """Unit dipole made of two charges, centred at (x, 0, h)."""
    step = 0.5 * length * np.array([np.sin(tilt), 0, np.cos(tilt)])
    centre = np.array([x, 0.0, h])
    return [(1 / length, centre + step), (-1 / length, centre - step)]


def energy_above_metal(charges):
    total = 0.0
    mirror = np.array([1, 1, -1])
    for i, (qi, ri) in enumerate(charges):
        for j, (qj, rj) in enumerate(charges):
            if i != j:
                total += 0.5 * qi * qj / np.linalg.norm(ri - rj)
            total -= 0.5 * qi * qj / np.linalg.norm(ri - rj * mirror)
    return total


def pair_from_charges(R, h, length, tilt=0.0):
    one = dipole_charges(0.0, h, length, tilt)
    two = dipole_charges(R, h, length, tilt)
    return (energy_above_metal(one + two) - energy_above_metal(one)
            - energy_above_metal(two))


def pair_kernel(R, h):
    """Pair energy of upright unit point dipoles above a metal."""
    return R**-3.0 + (R**2 - 8 * h**2) / (R**2 + 4 * h**2)**2.5


near = pair_from_charges(6.0, 1.0, 0.02)
assert abs(near / pair_kernel(6.0, 1.0) - 1) < 1e-4
far = pair_from_charges(200.0, 1.0, 0.2)
assert abs(far * 200.0**3 / 2 - 1) < 1e-3

# Tilt: only the normal component survives at long range on a metal
tilt = np.radians(40)
tilted = 0.5 * (pair_from_charges(200.0, 1.0, 0.2, tilt)
                + pair_from_charges(-200.0, 1.0, 0.2, tilt))
assert abs(tilted * 200.0**3 / (2 * np.cos(tilt)**2) - 1) < 2e-3
# Free square layer: tensor sum for a tilted dipole at a general azimuth
azimuth = np.radians(20)
along = np.sin(tilt) * (xs * np.cos(azimuth) + ys * np.sin(azimuth)) / rs
free_factor = np.sum((1 - 3 * along**2) / rs**3) / np.sum(rs**-3)
assert abs(free_factor - (1 - 1.5 * np.sin(tilt)**2)) < 1e-6

# Work-function step: potential far above a dipole lattice on a metal
k = np.arange(-600, 601) + 0.0
gx, gy = np.meshgrid(k, k)
g2 = gx**2 + gy**2
z, height = 3.0, 0.3
step_sum = np.sum((z - height) / (g2 + (z - height)**2)**1.5
                  + (z + height) / (g2 + (z + height)**2)**1.5)
# tolerance: the finite patch misses about half a percent of the sum
assert abs(step_sum / (4 * np.pi) - 1) < 0.01


# Scaling law from finite charge pairs and their images within 100 spacings,
# plus an inverse-cube tail for the rest of the lattice
near_r = rs[rs < 100.0]


def layer_from_charges(L, h=1.0, length=0.2):
    """Energy per unit dipole for a square layer of spacing L."""
    R2 = (L * near_r)**2
    ends = [(1 / length, h + length / 2), (-1 / length, h - length / 2)]
    total = np.zeros_like(R2)
    for qi, zi in ends:
        for qj, zj in ends:
            total += qi * qj * (1 / np.sqrt(R2 + (zi - zj)**2)
                                - 1 / np.sqrt(R2 + (zi + zj)**2))
    return 0.5 * (total.sum() + 4 * np.pi / (100.0 * L**3))


u30, u60 = layer_from_charges(30.0), layer_from_charges(60.0)
exponent = np.log(u30 / u60) / np.log(60.0**2 / 30.0**2)
assert abs(exponent - 1.5) < 0.01
assert abs(u60 * 60.0**3 / C_square - 1) < 3e-3
# Differential energy d(n u)/dn compared with u
n_mid = 60.0**-2
n_hi, n_lo = 1.01 * n_mid, 0.99 * n_mid
differential = (n_hi * layer_from_charges(n_hi**-0.5)
                - n_lo * layer_from_charges(n_lo**-0.5)) / (n_hi - n_lo)
differential_factor = differential / u60
assert abs(differential_factor - 2.5) < 0.01

# Random filling of a fixed site lattice: linear in coverage
rng = np.random.default_rng(7)
M = 200
d1 = np.minimum(np.arange(M), M - np.arange(M)).astype(float)
dist = np.hypot(d1[:, None], d1[None, :])
dist[0, 0] = np.inf
kernel_ft = np.fft.rfft2(dist**-3)


def random_sum(theta, samples=60):
    count = int(round(theta * M * M))
    values = []
    for _ in range(samples):
        occ = np.zeros(M * M)
        occ[rng.choice(M * M, count, replace=False)] = 1
        occ = occ.reshape(M, M)
        field = np.fft.irfft2(np.fft.rfft2(occ) * kernel_ft, s=(M, M))
        values.append(np.sum(occ * field) / count)
    return np.mean(values)


random_4, random_16 = random_sum(1 / 4), random_sum(1 / 16)
# tolerance: finite patch (0.6 percent) plus sampling noise
assert abs(random_4 / (C_square / 4) - 1) < 0.02
assert abs(random_16 / (C_square / 16) - 1) < 0.025

# Worked example: rough TiN(001) site spacing, round adsorbate parameters
site = 3.0
mu = 0.3
h_ads = 1.0
alpha = 3.0
osc = 10.0
temperature = 500.0


def layer_sum(L, h):
    """Lattice sum of the pair kernel for a square layer on a metal."""
    return np.sum(pair_kernel(L * rs, h)) + 2 * tail / L**3


def polarizable(F):
    """Energy per dipole in units of COULOMB mu^2."""
    return F / (2 * (1 + alpha * F))


F_test = layer_sum(2 * site, h_ads)
best = minimize_scalar(lambda p: (p - 1)**2 / (2 * alpha) + F_test * p**2 / 2)
assert abs(best.fun / polarizable(F_test) - 1) < 1e-6

# Dispersion coefficient checked on two coupled isotropic oscillators
C6 = 0.75 * osc * alpha**2
R_test = 12.0
coupling = alpha / R_test**3 * np.diag([1.0, 1.0, -2.0])
modes = np.linalg.eigvalsh(np.block([[np.eye(3), coupling],
                                     [coupling, np.eye(3)]]))
zero_point = 0.5 * osc * np.sum(np.sqrt(modes) - 1)
assert abs(zero_point / (-C6 / R_test**6) - 1) < 1e-3
S6 = np.sum(rs**-6)

A_law = COULOMB * mu**2 * C_square / site**3
cells = [2, 3, 4, 5, 6]


def u_law(m):
    return A_law / m**3


def u_height(m, h=h_ads):
    return 0.5 * COULOMB * mu**2 * layer_sum(m * site, h)


def u_dispersion(m):
    return -0.5 * C6 * S6 / (m * site)**6


def u_full(m):
    F = layer_sum(m * site, h_ads)
    return COULOMB * mu**2 * polarizable(F) + u_dispersion(m)


def ratio(energy, m, gap=1):
    a, b, c = energy(m), energy(m + gap), energy(m + 2 * gap)
    return (a - b) / (b - c)


# The fuller model must return to the ideal ratio for large cells
assert abs(ratio(u_full, 10, 2) / ratio(u_law, 10, 2) - 1) < 0.02

full = {m: u_full(m) for m in cells}
slope = (full[4] - full[5]) / (4.0**-3 - 5.0**-3)
zero_error = full[5] - slope / 5**3
mu_found = np.sqrt(slope * site**3 / (COULOMB * C_square))
assert abs(zero_error) < 0.2 * full[5]

print(f"C square, hexagonal: {C_square:.4f}, {C_hex:.4f}")
print(f"C rectangle with sides 1:2: {C_rect:.4f}")
print(f"Metal pair factor g, from charges: {far * 200.0**3:.4f}")
print(f"Coverage exponent, from charges: {exponent:.4f}")
print(f"Differential energy / u: {differential_factor:.4f}")
print(f"Random layer, u(1/4)/u(1/16): {random_4 / random_16:.2f}")
print(f"Ordered layer, u(1/4)/u(1/16): {u_law(2) / u_law(4):.2f}")
print(f"e^2/(4 pi eps0): {COULOMB:.4f} eV angstrom")
print(f"Site spacing (rough, TiN): {site:.1f} angstrom")
print(f"Normal dipole: {mu:.2f} e angstrom = {mu * DEBYE_PER_EA:.2f} D")
print(f"Height above image plane: {h_ads:.1f} angstrom")
print(f"Polarizability: {alpha:.1f} angstrom^3")
print(f"Oscillator energy: {osc:.1f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Prefactor A of theta^(3/2): {A_law:.4f} eV")
for m in cells:
    print(f"{m}x{m}: theta {1 / m**2:.4f}, spacing {m * site:.0f} angstrom")
    print(f"  u ideal {u_law(m):.5f} eV, fuller {full[m]:.5f} eV")
print(f"Ideal u, 3x3: {u_law(3) * KJMOL_PER_EV:.2f} kJ/mol")
for m in (2, 3):
    F = layer_sum(m * site, h_ads)
    drop = COULOMB * mu**2 * polarizable(F) - u_height(m)
    print(f"{m}x{m} height correction: {u_height(m) - u_law(m):.5f} eV")
    print(f"{m}x{m} depolarization: {drop:.5f} eV")
    print(f"{m}x{m} dispersion: {u_dispersion(m):.5f} eV")
print(f"3x3 rigid u at height 1.5 angstrom: {u_height(3, 1.5):.5f} eV")
for m in (2, 3, 4):
    print(f"Ratio test, cells {m},{m + 1},{m + 2}: ideal {ratio(u_law, m):.3f},"
          f" fuller {ratio(u_full, m):.3f},"
          f" linear law {ratio(lambda q: q**-2.0, m):.3f}")
print(f"Slope A from fuller 4x4 and 5x5: {slope:.4f} eV")
print(f"Error of E0 from 4x4 and 5x5: {zero_error:.5f} eV")
print(f"Dipole recovered from slope: {mu_found:.4f} e angstrom")
step_3 = 4 * np.pi * COULOMB * mu / (3 * site)**2
print(f"Work-function step size, rigid 3x3: {step_3:.3f} eV")
pair_3 = 2 * COULOMB * mu**2 / (3 * site)**3
print(f"Ideal neighbour pair energy, 3x3: {pair_3:.5f} eV")
print(f"kT: {KB * temperature:.5f} eV")
print(f"Random layer, ideal u at theta 1/9: {A_law / 9:.5f} eV")
print("PASS")
```

Output:

```
C square, hexagonal: 9.0336, 8.8927
C rectangle with sides 1:2: 11.4525
Metal pair factor g, from charges: 1.9995
Coverage exponent, from charges: 1.4970
Differential energy / u: 2.4986
Random layer, u(1/4)/u(1/16): 3.98
Ordered layer, u(1/4)/u(1/16): 8.00
e^2/(4 pi eps0): 14.3996 eV angstrom
Site spacing (rough, TiN): 3.0 angstrom
Normal dipole: 0.30 e angstrom = 1.44 D
Height above image plane: 1.0 angstrom
Polarizability: 3.0 angstrom^3
Oscillator energy: 10.0 eV
Temperature: 500 K
Prefactor A of theta^(3/2): 0.4336 eV
2x2: theta 0.2500, spacing 6 angstrom
  u ideal 0.05420 eV, fuller 0.03582 eV
3x3: theta 0.1111, spacing 9 angstrom
  u ideal 0.01606 eV, fuller 0.01385 eV
4x4: theta 0.0625, spacing 12 angstrom
  u ideal 0.00678 eV, fuller 0.00630 eV
5x5: theta 0.0400, spacing 15 angstrom
  u ideal 0.00347 eV, fuller 0.00333 eV
6x6: theta 0.0278, spacing 18 angstrom
  u ideal 0.00201 eV, fuller 0.00195 eV
Ideal u, 3x3: 1.55 kJ/mol
2x2 height correction: -0.00633 eV
2x2 depolarization: -0.00869 eV
2x2 dispersion: -0.00337 eV
3x3 height correction: -0.00092 eV
3x3 depolarization: -0.00099 eV
3x3 dispersion: -0.00030 eV
3x3 rigid u at height 1.5 angstrom: 0.01418 eV
Ratio test, cells 2,3,4: ideal 4.108, fuller 2.911, linear law 2.857
Ratio test, cells 3,4,5: ideal 2.808, fuller 2.536, linear law 2.160
Ratio test, cells 4,5,6: ideal 2.262, fuller 2.168, linear law 1.841
Slope A from fuller 4x4 and 5x5: 0.3903 eV
Error of E0 from 4x4 and 5x5: 0.00020 eV
Dipole recovered from slope: 0.2846 e angstrom
Work-function step size, rigid 3x3: 0.670 eV
Ideal neighbour pair energy, 3x3: 0.00356 eV
kT: 0.04309 eV
Random layer, ideal u at theta 1/9: 0.04818 eV
PASS
```
